# Two Total Energies of the Hubbard Dimer in Self-Consistent Second-Order Theory

## Problem

Two electrons occupy two sites with the Hamiltonian

$$H=-t\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i=1}^{2} n_{i\uparrow}n_{i\downarrow},\qquad t>0,\ U\ge 0 .$$

The temperature is zero and the chemical potential is $\mu=U/2$. Only solutions with equal spins and equivalent sites are considered. The Green's function is $G_{ij}(\tau)=-\langle T\,c_i(\tau)c_j^\dagger(0)\rangle$, with time evolution under $K=H-\mu N$ and $G(i\omega)=\int d\tau\,e^{i\omega\tau}G(\tau)$. The self-energy is the Hartree term $U/2$ plus the second-order term

$$\Sigma_{ij}(\tau)=-U^2\,G_{ij}(\tau)^2\,G_{ji}(-\tau).\tag{1}$$

From here on, $\Sigma$ means this second term alone.

(a) Reduce the theory to equations for the bonding orbital, and write down the Galitskii-Migdal energy and the coupling-constant integral.

(b) Compare the two energies when $G$ is self-consistent.

(c) Compare them for the bare $G$, after one Dyson step, and after further steps. Does agreement imply self-consistency?

(d) Evaluate the energies for $U=3t$, and compare with the exact ground state.

## Solution

### (a) Equations and energy formulas

**Orbitals.** The Hartree term cancels $\mu$. An on-site interaction between opposite spins has no exchange term. The bonding orbital $b=(1,1)/\sqrt2$ and the antibonding orbital $a=(1,-1)/\sqrt2$ then have energies $-t$ and $+t$, and inversion symmetry makes $G$ diagonal in them. For $\tau>0$ define

$$p(\tau)=G_b(-\tau),\qquad q(\tau)=-G_b(\tau).$$

These describe removal from and addition to the bonding orbital. The exchange $c_1\to c_1^\dagger$, $c_2\to-c_2^\dagger$ leaves $K$ unchanged up to a constant and turns $c_b$ into $c_a^\dagger$. Hence $G_a(\tau)=-G_b(-\tau)$, so for $\tau>0$

$$G_a(\tau)=-p,\qquad G_a(-\tau)=q .$$

**Self-energy.** Since $G_{11}=(G_b+G_a)/2$ and $G_{12}=(G_b-G_a)/2$, put $S=(p+q)/2$ and $D=(p-q)/2$. Then

$$G_{11}(\pm\tau)=\mp S,\qquad G_{12}(\pm\tau)=D .$$

Equation (1) gives $\Sigma_{11}(\pm\tau)=\mp U^2S^3$ and $\Sigma_{12}(\pm\tau)=-U^2D^3$. With $\Sigma_b=\Sigma_{11}+\Sigma_{12}$,

$$\Sigma_b(\tau)=-U^2(S^3+D^3)=-\frac{U^2}{4}(p^3+3pq^2),$$
$$\Sigma_b(-\tau)=U^2(S^3-D^3)=\frac{U^2}{4}(q^3+3p^2q).\tag{2}$$

Dyson's equation closes the loop:

$$G_b(i\omega)=\frac{1}{i\omega+t-\Sigma_b(i\omega)}.\tag{3}$$

**Galitskii-Migdal energy.** Let $T$ be the hopping energy, $W$ the interaction energy and $h$ the hopping matrix. The equation of motion is

$$\partial_\tau c_{i\sigma}=[K,c_{i\sigma}]=-\sum_j h_{ij}c_{j\sigma}+\mu c_{i\sigma}-U n_{i,-\sigma}c_{i\sigma}.$$

Multiply by $c^\dagger_{i\sigma}$ from the left, average, and sum over $i,\sigma$. Each pair $n_{i\uparrow}n_{i\downarrow}$ is counted twice, so

$$\sum_{i\sigma}\partial_\tau G_{ii}(0^-)=-(T-\mu N+2W).$$

Dyson's equation in time, traced at $\tau=0^-$, gives the same left side as $-(T-\mu N+\mathrm{Tr}\,\Sigma_{\rm full}G)$. Here Tr sums over spins and orbitals and contains $\int d\omega/2\pi\,e^{i\omega0^+}$. Therefore $W=\tfrac12\mathrm{Tr}\,\Sigma_{\rm full}G$. For an approximate self-energy this relation defines $W$. The Hartree part contributes $\tfrac12(U/2)N=U/2$, so

$$W=\frac U2+V,\qquad V=\frac12\mathrm{Tr}\,\Sigma G .$$

The occupations per spin are $n_b=p(0)$ and $n_a=q(0)$. With two spins,

$$E_{\rm GM}=-2t\,[p(0)-q(0)]+\frac U2+V.\tag{4}$$

Particle-hole symmetry gives $\Sigma_aG_a(i\omega)=\Sigma_bG_b(-i\omega)$, so both orbitals contribute equally:

$$V=2\int\frac{d\omega}{2\pi}\,\Sigma_b(i\omega)G_b(i\omega)
=2\int_{-\infty}^{\infty}d\tau\,\Sigma_b(\tau)G_b(-\tau).$$

If $\Sigma$ is built from the same $G$, equation (2) turns this into

$$V=-\frac{U^2}{2}\int_0^\infty d\tau\,(p^4+6p^2q^2+q^4).\tag{5}$$

**Coupling-constant integral.** For exact eigenstates, $dE/dU'=W(U')/U'$, because the normalized state is stationary and only the explicit $U'$ in $H$ contributes. At $U'=0$ the energy is $-2t$. Using the approximate $W$ in this relation gives

$$E_{\rm CC}=-2t+\frac U2+\int_0^U\frac{dU'}{U'}\,V(U').\tag{6}$$

Equation (4) needs $G$ at one coupling; equation (6) needs it at every coupling from zero to $U$. Nothing said so far makes them equal in an approximate theory.

### (b) The self-consistent solution

**A stationary functional.** Define

$$\Phi[G]=-\frac{U^2}{2}\sum_{ij}\int d\tau\,G_{ij\uparrow}(\tau)G_{ji\uparrow}(-\tau)G_{ij\downarrow}(\tau)G_{ji\downarrow}(-\tau).$$

When $G_\uparrow$ is varied, its two factors contribute equally, as relabelling $i\leftrightarrow j$, $\tau\to-\tau$ shows. The factor 2 cancels the $\tfrac12$, and equation (1) appears. The same holds for $G_\downarrow$, so $\delta\Phi=\mathrm{Tr}\,\Sigma[G]\,\delta G$. For equal spins, direct comparison gives $\Phi=\tfrac14\mathrm{Tr}\,\Sigma[G]G$. Now consider

$$\mathcal E[G]=-2t+\frac U2+\Phi[G]-\mathrm{Tr}\,(G_0^{-1}G-1)+\mathrm{Tr}\ln(G_0^{-1}G),\tag{7}$$

where $G_0^{-1}=i\omega\pm t$ for $b$ and $a$. Trial functions have $G-G_0$ falling as $\omega^{-3}$, so the traces converge. The variation is

$$\delta\mathcal E=\mathrm{Tr}\,\left(\Sigma[G]-G_0^{-1}+G^{-1}\right)\delta G .$$

It vanishes when Dyson's equation holds with $\Sigma[G]$, that is, at self-consistency. Let $E(t,U)$ be the value of $\mathcal E$ there, on the solution that develops smoothly from $U=0$. Its derivatives with respect to $t$ and $U$ need only the explicit dependence in (7), since the change of $G$ contributes nothing at first order.

**Derivative in $U$.** At fixed $G$, $\Phi$ is proportional to $U^2$. Thus

$$U\frac{\partial E}{\partial U}=\frac U2+2\Phi=\frac U2+V.\tag{8}$$

Dividing by $U$ and integrating from $E(t,0)=-2t$ gives $E=E_{\rm CC}$.

**Derivative in $t$.** Here $\partial_tG_0^{-1}=+1$ for $b$ and $-1$ for $a$. At fixed $G$,

$$\frac{\partial E}{\partial t}=-2-\mathrm{Tr}\left[(\partial_tG_0^{-1})(G-G_0)\right]
=-2-2\left\{[p(0)-1]-q(0)\right\}=-2[p(0)-q(0)].\tag{9}$$

The bare occupations 1 and 0 have been subtracted, and the factor 2 before the braces is the spin sum.

**Scaling.** Replace $(t,U)$ by $(\lambda t,\lambda U)$. The function $G(\lambda\tau)$ then solves the equations: by (1) its self-energy is $\lambda^2\Sigma(\lambda\tau)$, so in frequency $G\to\lambda^{-1}G(i\omega/\lambda)$ and $\Sigma\to\lambda\Sigma(i\omega/\lambda)$, as (3) requires. The traces in (7) contain dimensionless functions of $\omega/\lambda$, and their frequency integral gives one factor $\lambda$. Therefore $E(\lambda t,\lambda U)=\lambda E(t,U)$. Differentiating at $\lambda=1$ and using (8) and (9),

$$E=t\frac{\partial E}{\partial t}+U\frac{\partial E}{\partial U}
=-2t[p(0)-q(0)]+\frac U2+V=E_{\rm GM}.$$

Hence $E_{\rm GM}=E_{\rm CC}$ at self-consistency. The proof uses a self-energy derived from $\Phi$, self-consistency along the whole coupling path, and zero temperature. At nonzero temperature, scaling must include the temperature as a third energy, and the coupling integral no longer gives the energy. Along $\mu=U'/2$ with $N=2$, the grand potential obeys $d\Omega/dU'=W/U'-N/2$, so integrating $W/U'$ gives the change of the free energy $\Omega+\mu N$, which differs from the energy by an entropy term.

### (c) Without self-consistency

Start from $G^{(0)}=G_0$ and iterate

$$G^{(n)}=\left(G_0^{-1}-\Sigma[G^{(n-1)}]\right)^{-1}.$$

Before convergence there are two candidates for $V$. Recipe A uses the self-energy that produced $G^{(n)}$; recipe B uses $\Sigma[G^{(n)}]$. Each is inserted in both (4) and (6).

**Bare function.** Here $p=e^{-t\tau}$ and $q=0$. In recipe B, equation (5) gives

$$V=-\frac{U^2}{2}\int_0^\infty e^{-4t\tau}d\tau=-\frac{U^2}{8t},\qquad
\int_0^U\frac{dU'}{U'}V(U')=-\frac{U^2}{16t}.$$

The hopping energy is $-2t$ in both formulas, so the two correlation energies differ by a factor of two. Through order $U^2$, the Galitskii-Migdal formula has the correct interaction energy but misses the accompanying rise in hopping energy, $U^2/16t$. Recipe A has $\Sigma=0$ at this step, and both formulas give the Hartree-Fock energy $-2t+U/2$.

**One Dyson step.** From (2), $\Sigma_b(\tau)=-(U^2/4)e^{-3t\tau}$ for $\tau>0$ and zero for negative times. Its transform and the resulting $G$ are

$$\Sigma_b(i\omega)=\frac{U^2/4}{i\omega-3t},\qquad
G_b(z)=\frac{z-3t}{(z+t)(z-3t)-U^2/4}.$$

The denominator vanishes at $z_\pm=t\pm R$ with $R=\sqrt{4t^2+U^2/4}$. The residue at $z_-$ is $(z_--3t)/(z_--z_+)=(2t+R)/(2R)$, and that at $z_+$ is $(R-2t)/(2R)$.

The exact ground state has the form $\alpha|b_\uparrow b_\downarrow\rangle+\beta|a_\uparrow a_\downarrow\rangle$. Each of these states has interaction energy $U/2$, and the interaction couples them by $U/2$. In this basis

$$H=\frac U2+\begin{pmatrix}-2t&U/2\\U/2&2t\end{pmatrix},\qquad
E_0=\frac U2-R,\qquad \alpha^2=\frac12+\frac tR .$$

Removing a bonding electron leaves one electron of energy $-t$, with weight $\alpha^2$. The pole is at $E_0+t-\mu=t-R$. Adding a bonding electron gives $|b\,a_\uparrow a_\downarrow\rangle$, with weight $\beta^2=1-\alpha^2$. Three electrons on two sites always doubly occupy one site, so this state has energy $U+t$, and the pole is at $U+t-E_0-\mu=t+R$. Poles and weights match those above: the one-shot $G$ is exact for this dimer.

The energies of recipe A follow explicitly. The hopping energy is $-2t(2t/R)=-4t^2/R$. For $x,y>0$, $\int(d\omega/2\pi)\,[(i\omega-x)(i\omega+y)]^{-1}=-1/(x+y)$, and the integral vanishes when both poles lie on the same side of zero. Only $z_-$ therefore contributes to $V$:

$$V=-2\,\frac{U^2}{4}\,\frac{2t+R}{2R}\,\frac{1}{3t+(R-t)}=-\frac{U^2}{4R}.$$

Equation (4) becomes $U/2-(4t^2+U^2/4)/R=U/2-R$. In (6), write $R'=R(U')$; since $dR'/dU'=U'/(4R')$, the integral is $-(R-2t)$, and the result is again $U/2-R$.

Agreement therefore does not imply self-consistency. The one-shot $G$ is not a solution of $G^{-1}=G_0^{-1}-\Sigma[G]$, yet its two energies agree because $G$ and the self-energy that produced it are exact at every coupling. Self-consistency is sufficient, but not necessary.

### (d) Numbers for $U=3t$

Equations (2) and (3) were solved numerically. $G$ and $\Sigma$ were represented by sums of poles at fixed positive and negative energies, with amplitudes found by least squares on grids of imaginary time and frequency. The coupling integral used ten Gauss-Legendre points. At each point the self-consistent equations were solved anew or, for the table below, the stated number of iterations was repeated. Energies are in units of $t$.

At self-consistency $n_b=0.93703$, $n_a=0.06297$ and $V=-0.66520$. Equation (4) gives

$$E_{\rm GM}=-2(0.93703-0.06297)+1.5-0.66520=-0.9133 .$$

The coupling integral also gives $-0.9133$; the two numerical values differ by about $10^{-9}$.

The iterations without damping give:

| $n$ | A: GM | A: CC | B: GM | B: CC |
|---|---|---|---|---|
| 0 | −0.5000 | −0.5000 | −1.6250 | −1.0625 |
| 1 | −1.0000 | −1.0000 | −0.6140 | −0.8721 |
| 2 | −0.8684 | −0.8847 | −1.0580 | −0.9304 |
| 3 | −0.9316 | −0.9241 | −0.8431 | −0.9067 |
| 4 | −0.9035 | −0.9090 | −0.9470 | −0.9161 |
| 10 | −0.9132 | −0.9133 | −0.9137 | −0.9133 |
| 20 | −0.9133 | −0.9133 | −0.9133 | −0.9133 |

At $n=1$, recipe A gives the exact energy twice. Recipe B uses the same exact $G$, but its two energies differ by $0.26$, because $\Sigma[G]$ evaluated with the exact $G$ is not the exact self-energy. At $n=2$ the agreement in recipe A is lost. It returns as the iteration converges, now at the self-consistent energy.

That energy is not the exact one. The exact value is $-1.0000$, so the self-consistent energy is too high by $0.0867$. The comparison at other couplings is:

| $U/t$ | self-consistent | exact |
|---|---|---|
| 1 | −1.5591 | −1.5616 |
| 2 | −1.2096 | −1.2361 |
| 3 | −0.9133 | −1.0000 |
| 4 | −0.6480 | −0.8284 |

Weak coupling shows where the error begins. The self-consistent and one-shot functions differ by $O(U^4)$, which affects $V$ only at $O(U^6)$. The $q$ terms in (5) also enter $V$ at $O(U^6)$ or higher. It is therefore enough to use the one-shot $p=w\,e^{-(R-t)\tau}$, with $w=\tfrac12+t/R$. Since $R\simeq2t+U^2/16t$, one has $w^4\simeq1-U^2/16t^2$ and $1/(R-t)\simeq(1-U^2/16t^2)/t$. Hence

$$V=-\frac{U^2}{2}\,\frac{w^4}{4(R-t)}\simeq-\frac{U^2}{8t}+\frac{U^4}{64t^3}.$$

Equation (6) and the expansion of $U/2-R$ then give

$$E_{\rm sc}\simeq-2t+\frac U2-\frac{U^2}{16t}+\frac{U^4}{256t^3},\qquad
E_0\simeq-2t+\frac U2-\frac{U^2}{16t}+\frac{U^4}{1024t^3}.$$

The two agree through order $U^2$, but the self-consistent fourth-order term is four times too large. The self-consistent theory includes some fourth-order processes and omits others, whereas in this dimer the bare second-order self-energy is already the exact one. Agreement between the two energy formulas is a statement about internal consistency; it does not measure accuracy.

Numerical values quoted here were computed with a short program.
